\section{Response of a polar oxide centre to changes in its surroundings}

A neutral centre in a model gate oxide holds one electron that is shared between two sites. Its dipole polarises the oxide, and the polarised oxide acts back on the electron. One parameter is changed at a time: the permittivity of the oxide, the radius of the cavity around the centre, the tunnelling energy between the sites, or the bias between them. Which way, and by how much, do the dipole, the free energy $G$ and the eigenvalue $E$ move?

\subsection{Functional and stationary equation}

Let $H_0$ be the Hamiltonian of the centre without the reaction of the oxide, $\hat\rho(\mathbf r)$ its charge-density operator and $\rho=\langle\Psi|\hat\rho|\Psi\rangle$ the mean density in a normalised state $\Psi$. The oxide is a linear, isotropic dielectric at constant temperature and responds to $\rho$. Its reaction potential and the resulting operator are
\begin{equation}
\phi_R(\mathbf r)=\int K(\mathbf r,\mathbf r')\,\rho(\mathbf r')\,d^3r',\qquad
V_R[\Psi]=\int\hat\rho(\mathbf r)\,\phi_R(\mathbf r)\,d^3r ,
\label{eq:vr}
\end{equation}
with $K(\mathbf r,\mathbf r')=K(\mathbf r',\mathbf r)$ by reciprocity. Energies that do not depend on $\Psi$ are left out.

If the density is built up reversibly as $\lambda\rho$, with $\lambda$ running from 0 to 1, the reaction potential is $\lambda\phi_R$. The work done against it is $\int_0^1\lambda\,d\lambda\,\langle V_R\rangle=\tfrac12\langle V_R\rangle$. Hence
\begin{equation}
G[\Psi]=\langle H_0\rangle+\tfrac12\langle\Psi|V_R[\Psi]|\Psi\rangle .
\label{eq:g}
\end{equation}
The interaction with the fully polarised oxide is $\langle V_R\rangle$. The difference, $-\tfrac12\langle V_R\rangle$, is the free energy stored in the oxide as work of polarisation.

Because $K$ is symmetric, the two factors $\rho$ in $\langle V_R\rangle$ contribute equally to a variation, and the factor $\tfrac12$ cancels:
\begin{equation}
\delta G=\langle\delta\Psi|H_0+V_R[\Psi]|\Psi\rangle+\text{c.c.}
\end{equation}
With a Lagrange multiplier $E$ for the norm, and with both $\delta\Psi$ and $i\,\delta\Psi$ admitted, $G$ is stationary when
\begin{equation}
\bigl(H_0+V_R[\Psi]\bigr)\Psi=E\,\Psi,\qquad G=E-\tfrac12\langle V_R\rangle .
\label{eq:nls}
\end{equation}
The second relation follows from $E=\langle H_0\rangle+\langle V_R\rangle$.

Suppose that a parameter $\lambda$ changes $H_0$ or $K$ but not $\hat\rho$. At a stationary state the accompanying change of $\Psi$ adds nothing to $G$ in first order, so that
\begin{equation}
\frac{dG}{d\lambda}=\Bigl\langle\frac{\partial H_0}{\partial\lambda}\Bigr\rangle
+\frac12\iint\rho(\mathbf r)\,\frac{\partial K}{\partial\lambda}\,\rho(\mathbf r')\,d^3r\,d^3r' .
\label{eq:hf}
\end{equation}

\subsection{The two-site centre}

The sites lie a distance $d$ apart, and a charge $+e$ sits at their midpoint. The dipole operator is $p_0\sigma_z$ with $p_0=ed/2$, where $\sigma_z=+1$ denotes the site of lower energy. The Hamiltonian is $H_0=-h\sigma_z-t\sigma_x$ with $h,t>0$; the site energies differ by $2h$.

For the reaction field the centre is treated as a point dipole $p$ in the middle of an empty sphere of radius $a$, outside which the relative permittivity is $\varepsilon>1$. The potential is $[p/(4\pi\varepsilon_0r^2)-F r]\cos\theta$ inside and $A\cos\theta/r^2$ outside. Continuity of the potential and of the normal displacement at $r=a$ gives
\begin{equation}
A=\frac{p}{4\pi\varepsilon_0}\,\frac{3}{2\varepsilon+1},\qquad
F=\frac{p}{4\pi\varepsilon_0a^3}\,\frac{2(\varepsilon-1)}{2\varepsilon+1}.
\end{equation}
With $s=\langle\sigma_z\rangle$ the mean dipole is $p_0s$, and $V_R=-Us\,\sigma_z$, where
\begin{equation}
U=\frac{p_0^2}{4\pi\varepsilon_0a^3}\,\frac{2(\varepsilon-1)}{2\varepsilon+1}.
\label{eq:u}
\end{equation}
Thus $\langle V_R\rangle=-Us^2$, and the stored work is $\tfrac12Us^2$.

At given $s$ the largest value of $\langle\sigma_x\rangle$ is $c=\sqrt{1-s^2}$. Since $t>0$, this value minimises the energy, and the functional becomes
\begin{equation}
G(s)=-hs-tc-\tfrac12Us^2 .
\label{eq:gs}
\end{equation}
Its stationary point and its curvature there are
\begin{equation}
\frac{ts}{c}=h+Us,\qquad \kappa=G''(s)=\frac{t}{c^3}-U .
\label{eq:s}
\end{equation}
The parameters below satisfy $U<t$. Then $G''>0$ for every $|s|<1$, and the stationary point is the single minimum. It has $s>0$, because $G'(0)=-h<0$. The lower eigenvalue of $H_0+V_R$ is $-\sqrt{(h+Us)^2+t^2}$, which by the first relation in \eqref{eq:s} equals
\begin{equation}
E=-\frac{t}{c}.
\label{eq:e}
\end{equation}

\subsection{Signs by reasoning}

Differentiating the stationary condition and using \eqref{eq:hf} gives the responses
\begin{equation}
\begin{aligned}
\frac{ds}{dU}&=\frac{s}{\kappa}, & \frac{ds}{dt}&=-\frac{s}{c\,\kappa}, & \frac{ds}{dh}&=\frac1\kappa,\\
\frac{dG}{dU}&=-\frac{s^2}{2}, & \frac{dG}{dt}&=-c, & \frac{dG}{dh}&=-s .
\end{aligned}
\label{eq:resp}
\end{equation}

\textit{Higher permittivity.} The factor $2(\varepsilon-1)/(2\varepsilon+1)$ has the derivative $6/(2\varepsilon+1)^2>0$, so $U$ rises. The dipole grows and $G$ falls. From \eqref{eq:e},
\begin{equation}
\frac{dE}{dU}=-s^2-\frac{Us^2}{\kappa},
\label{eq:de}
\end{equation}
so $E$ falls more than twice as fast as $G$. One factor of two comes from the work of polarisation, which $E$ leaves out; the excess comes from the growth of the dipole.

\textit{Wider cavity.} $U$ varies as $a^{-3}$ and falls. The dipole shrinks, while $G$ and $E$ rise.

\textit{Stronger tunnelling.} The electron spreads more evenly over the sites, so the dipole shrinks. $G$ nevertheless falls, because $dG/dt=-c$ contains no contribution from the change of state. The eigenvalue obeys
\begin{equation}
\frac{dE}{dt}=-\frac{t/c-U}{c\,\kappa}<0 ,
\label{eq:det}
\end{equation}
since $t/c\ge t>U$; it falls too.

\textit{Larger bias.} The dipole grows and $G$ falls. At fixed $t$, equation \eqref{eq:e} ties a larger $s$ to a lower $E$.

The size of the change in $G$ can be bounded before the new state is known. The functional \eqref{eq:gs} is linear in $h$, $t$ and $U$. Inserting the old $s$ at the new parameters gives a value that the new minimum cannot exceed:
\begin{equation}
\Delta G\le-s\,\Delta h-c\,\Delta t-\tfrac12s^2\,\Delta U .
\label{eq:bound}
\end{equation}
The right-hand side is the first-order estimate, so that estimate is an upper bound for changes of either sign.

\subsection{Sizes by calculation}

The reference model has the assumed values $d=1.6$~\AA, $a=2.5$~\AA, $\varepsilon=4$, $t=1.0$~eV and $h=0.5$~eV. Equation \eqref{eq:u} gives $U=0.393$~eV, and the root of \eqref{eq:s} is $s=0.591$. Hence $G=-1.17$~eV and $E=-1.24$~eV. The interaction is $\langle V_R\rangle=-0.137$~eV, and the stored work is $0.0686$~eV.

The changed values, also assumed, are $\varepsilon=20$, $a=3.0$~\AA, $t=1.2$~eV and $h=0.6$~eV, each with the other parameters at their reference values. In the table, ``est.'' denotes the responses \eqref{eq:resp} at the reference state multiplied by the full change of $U$, $t$ or $h$. The other columns come from solving \eqref{eq:s} again. Energies are in meV.

\begin{center}
\begin{tabular}{lrrrrr}
\hline
Change & $\Delta s$ est. & $\Delta s$ & $\Delta G$ est. & $\Delta G$ & $\Delta E$\\
\hline
$\varepsilon$ raised & $0.0600$ & $0.0592$ & $-26.8$ & $-29.6$ & $-76.4$\\
$a$ raised & $-0.0648$ & $-0.0640$ & $28.9$ & $25.9$ & $62.9$\\
$t$ raised & $-0.0969$ & $-0.0882$ & $-161$ & $-168$ & $-149$\\
$h$ raised & $0.0662$ & $0.0593$ & $-59.1$ & $-62.2$ & $-76.6$\\
\hline
\end{tabular}
\end{center}

All signs agree with the reasoning, and every $\Delta G$ lies below its estimate, as \eqref{eq:bound} requires. For the higher permittivity the ratio $\Delta E/\Delta G$ is $2.58$. Taking the shift of the eigenvalue for the shift of the free energy would overstate the stabilisation by this factor.

\subsection{The same bias step with the lattice frozen}

The bias is now raised to the same value so quickly that only the electronic polarisation of the oxide follows. Let $U_f$ be the value of \eqref{eq:u} for an assumed fast permittivity $\varepsilon_f=2$, let $U_s=U-U_f$, and let $s_0$ be the dipole variable before the step. By linearity the reaction term is $-(U_ss_0+U_fs)\sigma_z$: the slow part keeps its old value, and changes of the dipole are answered by the fast part. Integrating the corresponding work from $s_0$ to $s$ gives
\begin{equation}
G_{\rm fr}(s)=G(s)+\tfrac12U_s(s-s_0)^2 ,
\label{eq:fr}
\end{equation}
where $G(s)$ is taken at the new bias.

The added term penalises motion away from $s_0$. At $s_0$ the slope of $G_{\rm fr}$ is $-\Delta h<0$; at the relaxed value of $s$ it is positive. The frozen minimum therefore lies between the two: the dipole grows, but less than in the relaxed case. The free energy lies above the relaxed one, and the excess is released when the lattice follows.

At $s_0$ the curvature of \eqref{eq:fr} is $\kappa+U_s$. Since $dG/dh=-s$ in both cases, the first-order changes of free energy coincide. The second-order terms are $-\Delta h^2/(2\kappa)$ and $-\Delta h^2/[2(\kappa+U_s)]$, so the excess is, to second order,
\begin{equation}
G_{\rm fr}-G\simeq\frac{\Delta h^2}{2}\,\frac{U_s}{\kappa(\kappa+U_s)} .
\label{eq:relax}
\end{equation}

For the model $U_s=0.157$~eV. The dipole variable rises by $0.0547$ with the lattice frozen and by $0.0593$ after relaxation. Equation \eqref{eq:relax} predicts an excess of $0.312$~meV; solving both stationary problems gives $0.255$~meV. The speed of the bias step thus changes the dipole in first order in $\Delta h$, and the free energy in second order.